# Does a good Vogel-Fulcher fit prove a finite-temperature divergence?: verification in Python

```python
"""
Result under test: a Vogel-Fulcher (VF) law  y = a + B/(T - T0),  y = log10(tau/s),
fitted in a narrow window to smooth data that rise and bend upwards against 1/T,
without any divergence at T > 0, still returns a finite T0 > 0,
    1/T0 = x + 2 y'/y''      (x = 1/T, primes are derivatives with respect to x).
For the parabolic law  y = y_on + J^2 (x - x_on)^2  this is 1/T0 = 3x - 2 x_on, and
    y_VF - y_parabola = J^2 s^3 / (2u - s),
with u = x_c - x_on, s = x - x_c, and x_c the matching point (window centre).
T_on = 1/x_on is the onset temperature; the parabolic law is used only below it.
Temperatures in K, times in s, misfits in decades of tau.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.stats import norm, chi2, ncx2

T_on, J_ratio, y_on = 350.0, 8.0, -10.0      # onset, J/T_on, log10 of tau at onset
J = J_ratio * T_on
sigma = 0.05                                 # noise per point, decades


def parabola(T):
    return y_on + J**2 * (1 / T - 1 / T_on)**2


def vf(T, p):
    return p[0] + p[1] / (T - p[2])


def fit_vf(T, y, iterations=40):
    """Least-squares VF fit; returns (a, B, T0) and the error of T0 for unit noise."""
    t0 = 0.5 * T.min()
    one = np.ones_like(T)
    for _ in range(iterations):
        g = 1 / (T - t0)
        a, b = np.linalg.lstsq(np.column_stack([one, g]), y, rcond=None)[0]
        jac = np.column_stack([one, g, b * g**2])
        step = np.linalg.lstsq(jac, y - a - b * g, rcond=None)[0][2]
        step = min(max(step, -20.0), 0.5 * (T.min() - t0))
        t0 += step
        if abs(step) < 1e-10:
            break
    g = 1 / (T - t0)
    a, b = np.linalg.lstsq(np.column_stack([one, g]), y, rcond=None)[0]
    jac = np.column_stack([one, g, b * g**2])
    return (a, b, t0), np.sqrt(np.linalg.inv(jac.T @ jac)[2, 2])


def fit_parabola(T, y):
    return np.polyfit(T_on / T - 1.34, y, 2)


def eval_parabola(T, c):
    return np.polyval(c, T_on / T - 1.34)


def rms(v):
    return np.sqrt(np.mean(np.asarray(v)**2))


# --- symbolic matching of value, slope and curvature ---
x, xc, xo, Js, a_s, b_s, t_s = sp.symbols("x x_c x_o J a B T0", positive=True)
V = a_s + b_s / (1 / x - t_s)
P = Js**2 * (x - xo)**2
ratio_V = sp.simplify(sp.diff(V, x, 2) / sp.diff(V, x))
ratio_P = sp.simplify(sp.diff(P, x, 2) / sp.diff(P, x))
t_sol = sp.solve(sp.together((ratio_V - ratio_P).subs(x, xc)), t_s)
assert len(t_sol) == 1
assert sp.simplify(1 / t_sol[0] - (3 * xc - 2 * xo)) == 0
slope_eq = (sp.diff(V, x) - sp.diff(P, x)).subs(x, xc).subs(t_s, t_sol[0])
b_sol = sp.solve(slope_eq, b_s)[0]
V_m = V.subs({t_s: t_sol[0], b_s: b_sol})
difference = (V_m - V_m.subs(x, xc)) - (P - P.subs(x, xc))
claim = Js**2 * (x - xc)**3 / (2 * (xc - xo) - (x - xc))
assert sp.simplify(difference - claim) == 0

# --- the data window and the noise-free fit ---
T = np.arange(245.0, 281.0)
y = parabola(T)
x_c = 0.5 * (1 / T[0] + 1 / T[-1])
h = 0.5 * (1 / T[0] - 1 / T[-1])
u = x_c - 1 / T_on
best, unit_err = fit_vf(T, y)
misfit = vf(T, best) - y
T0_local = 1 / (3 * x_c - 2 / T_on)
rms_law = J**2 * h**3 / (5 * np.sqrt(7) * u)
# finite window: corrections of relative order (h/2u)^2 and uneven spacing in 1/T
assert abs(best[2] - T0_local) < 2.5
assert abs(rms(misfit) / rms_law - 1) < 0.15

# narrow windows: correction to 1/T0 falls as h^2, rms misfit follows its law
shifts = []
for half in (0.08 / T_on, 0.04 / T_on):
    Tn = 1 / np.linspace(x_c - half, x_c + half, 401)
    pn, _ = fit_vf(Tn, parabola(Tn))
    shifts.append(1 / pn[2] - 1 / T0_local)
h_ratio = shifts[0] / shifts[1]
assert 3.6 < h_ratio < 4.4
narrow_rms = rms(vf(Tn, pn) - parabola(Tn))
assert abs(narrow_rms / (J**2 * half**3 / (5 * np.sqrt(7) * u)) - 1) < 0.02

# another law without a divergence at T > 0: y = (K/T) exp(C/T)
K_exp, C_exp, T_mid = 300.0, 600.0, 250.0
Te = 1 / np.linspace(1 / 252.0, 2 / T_mid - 1 / 252.0, 101)
pe, _ = fit_vf(Te, K_exp / Te * np.exp(C_exp / Te))
z = C_exp / T_mid
T0_exp = 1 / (1 / T_mid + 2 * (1 + z) / (C_exp * (2 + z)))
assert abs(pe[2] / T0_exp - 1) < 1e-3

# --- sub-windows: drift for the parabola, constancy for genuine VF data ---
sub_rows = []
for lo, hi in ((300, 330), (270, 300), (245, 270)):
    Tw = np.arange(lo, hi + 1.0)
    pw, ew = fit_vf(Tw, parabola(Tw))
    centre = 0.5 * (1 / lo + 1 / hi)
    local = 1 / (3 * centre - 2 / T_on)
    assert abs(pw[2] / local - 1) < 0.02
    control, _ = fit_vf(Tw, vf(Tw, best))
    assert abs(control[2] - best[2]) < 1e-4
    sub_rows.append((lo, hi, pw[2], local, sigma * ew))
assert sub_rows[0][2] > sub_rows[1][2] > sub_rows[2][2]

# --- reverse case: genuine VF data fitted by a parabola ---
reverse = fit_parabola(T, vf(T, best))
reverse_rms = rms(eval_parabola(T, reverse) - vf(T, best))
reverse_220 = eval_parabola(220.0, reverse) - vf(220.0, best)
assert reverse_rms < sigma and reverse_220 < 0

# --- repeated noisy experiments ---
rng = np.random.default_rng(7)
runs = 1000
T0_runs, err_runs, chi_vf, chi_par, p235, p220 = (np.empty(runs) for _ in range(6))
for i in range(runs):
    data = y + sigma * rng.standard_normal(T.size)
    p, e = fit_vf(T, data)
    T0_runs[i], err_runs[i] = p[2], sigma * e
    chi_vf[i] = np.sum((data - vf(T, p))**2) / sigma**2
    chi_par[i] = np.sum((data - eval_parabola(T, fit_parabola(T, data)))**2) / sigma**2
    p235[i], p220[i] = vf(235.0, p), vf(220.0, p)
lam = np.sum(misfit**2) / sigma**2
dof = T.size - 3
limit = chi2.ppf(0.95, dof)
rejected, rejected_th = np.mean(chi_vf > limit), ncx2.sf(limit, dof, lam)
wins, wins_th = np.mean(chi_vf < chi_par), norm.cdf(-np.sqrt(lam) / 2)
# sampling error plus the small difference between the two tangent spaces
assert abs(rejected - rejected_th) < 0.035
assert abs(wins - wins_th) < 0.06
assert abs(np.std(T0_runs) / np.median(err_runs) - 1) < 0.2

# --- extrapolation from the noise-free fit ---
rows = []
for Tx in (350.0, 235.0, 230.0, 220.0, 210.0, 200.0, 180.0):
    s = 1 / Tx - x_c
    rows.append((Tx, parabola(Tx), vf(Tx, best), vf(Tx, best) - parabola(Tx),
                 J**2 * s**3 / (2 * u - s)))
by_T = {r[0]: r for r in rows}
for Tx in (350.0, 220.0, 200.0):
    assert abs(by_T[Tx][3] / by_T[Tx][4] - 1) < 0.25
assert abs(by_T[350.0][4] + J**2 * u**2 / 3) < 1e-9

# --- sizes of neglected effects ---
slope = (parabola(244.99) - parabola(245.01)) / 0.02
wait, stretch, cooling_step = 10.0, 0.5, 1.0
left_K = cooling_step * np.exp(-wait**stretch)
k_eV = const.k / const.e
barrier = 0.1
extra = barrier / (k_eV * np.log(10)) * (1 / T - 1 / T_on)
with_barrier, _ = fit_vf(T, y + extra)
mode = 1e12
T_tunnel = const.h * mode / (2 * np.pi * const.k)
T_g = 1 / (1 / T_on + np.sqrt(2 - y_on) / J)
assert abs(parabola(T_g) - 2) < 1e-9
fragility = (parabola(T_g - 0.01) - parabola(T_g + 0.01)) / 0.02 * T_g
day = const.day

print(f"onset {T_on:.0f} K, J/T_on {J_ratio:.0f}, log10 tau_on/s {y_on:.0f}")
print(f"T at tau = 100 s: {T_g:.1f} K; fragility index {fragility:.0f}")
print(f"window {T[0]:.0f}-{T[-1]:.0f} K, {T.size} points, noise {sigma} decade")
print(f"log10 tau/s at window ends: {y[0]:.2f}, {y[-1]:.2f}")
print(f"tau at 245 K: {10**y[0]:.0f} s")
print(f"loss-peak frequency for single-exponential relaxation, 1/(2 pi tau): {1/(2*np.pi*10**y[0]):.2e} Hz (245 K)")
print(f"  and {1/(2*np.pi*10**y[-1]):.2e} Hz (280 K)")
print(f"window centre in 1/T: {1/x_c:.2f} K; T_on*u {T_on*u:.4f}, T_on*h {T_on*h:.4f}")
print(f"VF fit: a {best[0]:.2f}, B {best[1]:.1f} K, T0 {best[2]:.2f} K")
print(f"T0 from local formula: {T0_local:.2f} K")
print(f"rms misfit {rms(misfit):.4f}, largest {np.max(abs(misfit)):.4f} decade")
print(f"rms misfit from formula {rms_law:.4f} decade")
print(f"1/T0 correction ratio on halving window: {h_ratio:.2f}")
print(f"exponential law at 250 K: T0 fit {pe[2]:.2f} K, formula {T0_exp:.2f} K")
print("sub-window (K): T0 fit, T0 formula, formal error of T0 (K)")
for r in sub_rows:
    print(f"  {r[0]}-{r[1]}: {r[2]:.1f}, {r[3]:.1f}, {r[4]:.1f}")
print(f"parabola fitted to VF data: rms {reverse_rms:.4f} decade")
print(f"  its error at 220 K: {reverse_220:.2f} decades")
print(f"noisy runs: {runs}; lambda {lam:.2f}")
print(f"T0 mean {np.mean(T0_runs):.1f} K, scatter {np.std(T0_runs):.1f} K")
print(f"T0 median formal error {np.median(err_runs):.1f} K")
print(f"T0 smallest {T0_runs.min():.1f} K, largest {T0_runs.max():.1f} K")
print(f"VF rejected at 5% level: {100*rejected:.1f} %, theory {100*rejected_th:.1f} %")
print(f"VF beats true law: {100*wins:.1f} %, theory {100*wins_th:.1f} %")
print("T (K): log10 tau/s parabola, VF, difference, local formula")
for r in rows:
    print(f"  {r[0]:.0f}: {r[1]:.2f}, {r[2]:.2f}, {r[3]:+.2f}, {r[4]:+.2f}")
for Tx, pr in ((235.0, p235), (220.0, p220)):
    q = np.percentile(pr - parabola(Tx), [16, 50, 84])
    print(f"noisy VF error at {Tx:.0f} K, 16/50/84 %: {q[0]:.2f} {q[1]:.2f} {q[2]:.2f} decades")
print(f"parabolic log10 tau/s at fitted T0: {parabola(best[2]):.1f}")
print(f"tau at 235 K: parabola {10**by_T[235.0][1]/day:.1f} d, VF {10**by_T[235.0][2]/day:.1f} d")
print(f"tau at 220 K: parabola {10**by_T[220.0][1]/const.year:.1e} yr,"
      f" VF {10**by_T[220.0][2]/const.year:.1e} yr")
print(f"slope at 245 K: {slope:.3f} decade/K; 0.1 K error: {0.1*slope:.3f} decade")
print(f"ageing: {cooling_step:.0f} K step, wait {wait:.0f} tau, stretching {stretch}")
print(f"  offset left {left_K:.3f} K, at most {left_K*slope:.3f} decade")
print(f"added {barrier} eV barrier: {extra[0]:.2f} decade at 245 K,"
      f" T0 shift {with_barrier[2]-best[2]:+.2f} K")
print(f"tunnelling crossover for {mode/1e12:.0f} THz mode: {T_tunnel:.1f} K")
print("all good")
```

Running it gives:

```
onset 350 K, J/T_on 8, log10 tau_on/s -10
T at tau = 100 s: 244.2 K; fragility index 79
window 245-280 K, 36 points, noise 0.05 decade
log10 tau/s at window ends: 1.76, -6.00
tau at 245 K: 57 s
loss-peak frequency for single-exponential relaxation, 1/(2 pi tau): 2.80e-03 Hz (245 K)
  and 1.59e+05 Hz (280 K)
window centre in 1/T: 261.33 K; T_on*u 0.3393, T_on*h 0.0893
VF fit: a -22.11, B 1724.3 K, T0 172.84 K
T0 from local formula: 173.45 K
rms misfit 0.0109, largest 0.0247 decade
rms misfit from formula 0.0101 decade
1/T0 correction ratio on halving window: 3.98
exponential law at 250 K: T0 fit 152.07 K, formula 152.07 K
sub-window (K): T0 fit, T0 formula, formal error of T0 (K)
  300-330: 259.3, 261.0, 7.0
  270-300: 205.8, 206.6, 5.9
  245-270: 167.4, 167.7, 6.3
parabola fitted to VF data: rms 0.0108 decade
  its error at 220 K: -2.13 decades
noisy runs: 1000; lambda 1.72
T0 mean 172.7 K, scatter 3.0 K
T0 median formal error 3.0 K
T0 smallest 159.9 K, largest 180.1 K
VF rejected at 5% level: 8.5 %, theory 7.9 %
VF beats true law: 25.6 %, theory 25.6 %
T (K): log10 tau/s parabola, VF, difference, local formula
  350: -10.00, -12.38, -2.38, -2.46
  235: 5.33, 5.62, +0.30, +0.41
  230: 7.42, 8.05, +0.63, +0.78
  220: 12.35, 14.44, +2.10, +2.39
  210: 18.44, 24.28, +5.84, +6.39
  200: 26.00, 41.36, +15.36, +16.55
  180: 47.09, 218.55, +171.46, +193.20
noisy VF error at 235 K, 16/50/84 %: 0.19 0.30 0.40 decades
noisy VF error at 220 K, 16/50/84 %: 1.62 2.11 2.59 decades
parabolic log10 tau/s at fitted T0: 57.2
tau at 235 K: parabola 2.5 d, VF 4.9 d
tau at 220 K: parabola 7.1e+04 yr, VF 8.8e+06 yr
slope at 245 K: 0.320 decade/K; 0.1 K error: 0.032 decade
ageing: 1 K step, wait 10 tau, stretching 0.5
  offset left 0.042 K, at most 0.014 decade
added 0.1 eV barrier: 0.62 decade at 245 K, T0 shift -1.87 K
tunnelling crossover for 1 THz mode: 7.6 K
all good
```
